# Which way does the CO/O front move when I change one thing?

**Question.** A Pt(111) surface carries a CO-covered domain on the left and an O-covered domain on the right, and the two are nearly equistable. I change one condition at a time: CO mobility, threshold coverage, CO supply, temperature. Which domain grows, how fast, and how wide is the boundary?

## Model and conventions

I describe the surface by one variable, the CO coverage $u$ (CO per surface site), and assume that the oxygen coverage follows $u$ locally. The kinetics is that of the second Schlögl model:

$$u_t = D\,u_{xx} + f(u),\qquad f(u) = -k(u-u_1)(u-u_2)(u-u_3),\qquad u_1<u_2<u_3 .$$

Here $u_1$ is the O-covered state, $u_3$ the CO-covered state and $u_2$ the threshold between them. Since $f'(u_1)<0$, $f'(u_3)<0$ and $f'(u_2)>0$, the outer states are stable against uniform perturbations and the threshold is unstable.

I look for a planar front $u(z)$ with $z=x-ct$, $u\to u_3$ on the left and $u\to u_1$ on the right. Positive $c$ therefore means that CO invades the O-covered domain.

All parameters are assumed, so the numbers below belong to the model and not to platinum:

- $D$ = 10⁶ nm²/s and $k$ = 2 s⁻¹
- $u_1$ = 0.1, $u_2$ = 0.33, $u_3$ = 0.6

## The front

In the moving frame the equation is $Du''+cu'+f(u)=0$. I try

$$u' = a(u-u_1)(u-u_3),\qquad a>0,$$

which makes $u$ fall from $u_3$ to $u_1$. Then $u''=a(2u-u_1-u_3)u'$. Inserting both and dividing by $(u-u_1)(u-u_3)$ leaves

$$Da^2(2u-u_1-u_3)+ca-k(u-u_2)=0 .$$

The terms linear in $u$ give $a=\sqrt{k/2D}$, and the constant terms give $c$:

$$\boxed{c=\sqrt{\tfrac{Dk}{2}}\,(u_1+u_3-2u_2)}$$

Integrating $u'$ gives the profile, with its centre put at $z=0$:

$$u=u_1+\frac{u_3-u_1}{1+e^{z/\ell}}=\frac{u_1+u_3}{2}-\frac{u_3-u_1}{2}\tanh\frac{z}{2\ell},\qquad \boxed{\ell=\frac{\sqrt{2D/k}}{u_3-u_1}}$$

For the starting parameters $c$ = 40.0 nm/s and $\ell$ = 2000 nm. CO advances.

To reason about direction I multiply the front equation by $u'$ and integrate over $z$. The diffusion term drops out because $u'$ vanishes at both ends:

$$c\int_{-\infty}^{\infty}u'^2\,dz=\int_{u_1}^{u_3}f\,du=\frac{k}{12}(u_3-u_1)^3(u_1+u_3-2u_2).$$

The sign of $c$ is the sign of this area. The front stands still at the equal-area point $u_2=(u_1+u_3)/2$.

## Prediction by reasoning

**1. CO mobility $D$ up by a factor 4.** The area contains no $D$, so the direction stays. $D$ and $k$ form one speed scale, $\sqrt{Dk}$, and one length scale, $\sqrt{D/k}$. Both double.

**2. Threshold $u_2$ raised, outer states fixed.** Between the outer states $\partial f/\partial u_2=k(u-u_1)(u-u_3)<0$. The area shrinks, which favours O. The width does not contain $u_2$ and stays.

**3. CO supply lowered.** I assume that the gas change adds a coverage-independent rate $h<0$ to $f$. All three roots now move. The integrand $f+h$ vanishes at both moving limits, so the area changes at the rate $u_3-u_1>0$ per unit of $h$. Less supply favours O. Both outer roots move down, so their shifts partly cancel in $u_3-u_1$ and hence in $\ell$.

**4. Temperature raised.** I assume Arrhenius laws for $D$ and $k$, with one common factor for all coefficients of the cubic. The roots then stay fixed, and so does the direction. The speed rises with the mean of the two activation energies. The width follows half their difference, so it shrinks if $k$ has the larger activation energy.

## Prediction by calculation

**1. Mobility.** With $4D$ I get $c$ = 80.0 nm/s and $\ell$ = 4000 nm.

**2. Threshold.** Moving $u_2$ from 0.33 to 0.36 gives $c$ = −20.0 nm/s: the front reverses. The width remains 2000 nm. The logarithmic sensitivities show why this small shift does more than the fourfold mobility:

$$\frac{\partial\ln c}{\partial\ln D}=\frac12,\qquad \frac{\partial\ln c}{\partial\ln u_2}=-\frac{2u_2}{u_1+u_3-2u_2}.$$

The second equals −16.5 at the starting point, and its magnitude diverges at equistability.

**3. Supply.** A constant $h$ leaves the sum of the roots, $S=u_1+u_2+u_3$, unchanged. If $\tilde u_2$ is the shifted threshold, then

$$c=\sqrt{\tfrac{Dk}{2}}\,(S-3\tilde u_2).$$

To first order $\tilde u_2-u_2=-h/f'(u_2)$ with $f'(u_2)=k(u_2-u_1)(u_3-u_2)$, so

$$\delta c\approx\sqrt{\tfrac{Dk}{2}}\;\frac{3h}{k(u_2-u_1)(u_3-u_2)} .$$

I take an assumed supply reduction of 0.002 s⁻¹, that is $h=-$0.002 s⁻¹. The linear estimate is $\delta c$ = −48.3 nm/s. Solving the shifted cubic gives −48.0 nm/s. The new speed from the cubic is $c$ = −8.01 nm/s, so O now invades CO. The width goes from 2000 nm to 1998 nm.

The supply that stops the front follows without linearisation. Standing still requires $\tilde u_2=S/3$, and this must be a root of $f+h$:

$$h_0=-f(S/3)=k\left(\tfrac S3-u_1\right)\left(\tfrac S3-u_2\right)\left(\tfrac S3-u_3\right).$$

This gives $h_0$ = −0.00167 s⁻¹. My chosen reduction lies beyond it, which agrees with the reversal.

**4. Temperature.** Let the starting values of $D$ and $k$ hold at 500 K, with assumed activation energies $E_D$ = 0.4 eV and $E_k$ = 1.0 eV. Then

$$\frac{c(T_2)}{c(T_1)}=\exp\!\left[\frac{E_D+E_k}{2k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right],\qquad
\frac{\ell(T_2)}{\ell(T_1)}=\exp\!\left[\frac{E_D-E_k}{2k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right].$$

At $T_2$ = 520 K the ratios are 1.87 and 0.765. The front moves at 74.7 nm/s with $\ell$ = 1530 nm: faster and sharper, in the same direction.

## A large change as a check

Now I let the threshold and the lower state merge at zero, $u_1=u_2=0$, and keep $u_3=a_0$. The kinetics becomes $f=ku^2(a_0-u)$. This is cubic autocatalysis with rate $kab^2$, where $b=u$, $a+b=a_0$ and both species have the same $D$.

By reasoning, $f>0$ throughout $0<u<a_0$, so the area is positive and the CO side must advance. By calculation, the derivation of the front nowhere needed $u_1\neq u_2$, and the tanh front has

$$c=a_0\sqrt{\tfrac{Dk}{2}} .$$

With $a_0$ = 0.6 this is 600 nm/s, which is 15.0 times the starting speed. Near equistability the factor $u_1+u_3-2u_2$ holds the front back, and small changes of threshold or supply can turn it round. Changes of $D$ and $k$ at fixed roots rescale its motion without reversing it.